# Appendix. The Takagi–Taupin equations and the effective misorientation

## A.1 Conventions and premises

A monochromatic X-ray field has vacuum wavelength $\lambda$, wave number $k=1/\lambda$ and time factor $e^{+2\pi i\nu t}$, so that a plane wave of wave vector $\mathbf K$ is $e^{-2\pi i\mathbf K\cdot\mathbf r}$. The crystal is non-magnetic and has a scalar susceptibility $\chi$, defined by $\mathbf D=\varepsilon_0(1+\chi)\mathbf E$. In the undeformed crystal it is a sum over reciprocal lattice vectors,

$$\chi_{\rm p}(\mathbf r)=\sum_{\mathbf G}\chi_G\,e^{-2\pi i\mathbf G\cdot\mathbf r}.\tag{A1}$$

With these signs, absorption corresponds to $\operatorname{Im}\chi_0<0$.

The reflection considered has reciprocal vector $\mathbf h$, with $|\mathbf h|=1/d$, and Bragg angle $\theta$, with $2d\sin\theta=\lambda$ and $0<\theta<\pi/2$. The $z$ axis points along $\mathbf h$. The $x$ axis lies in the plane of incidence and points forward along the beam. At the Bragg angle the incident and diffracted directions are

$$\hat{\mathbf s}_0=\cos\theta\,\hat{\mathbf x}-\sin\theta\,\hat{\mathbf z},\qquad \hat{\mathbf s}_h=\cos\theta\,\hat{\mathbf x}+\sin\theta\,\hat{\mathbf z},\qquad \mathbf h=k(\hat{\mathbf s}_h-\hat{\mathbf s}_0).\tag{A2}$$

Derivatives along them are written $\partial/\partial s_j=\hat{\mathbf s}_j\cdot\nabla$, with $j=0,h$. The following premises set the range of validity.

1. The deformation carries the susceptibility along unchanged: $\chi(\mathbf r)=\chi_{\rm p}(\mathbf r-\mathbf u)$, where $\mathbf u(\mathbf r)$ is the displacement of the matter now at $\mathbf r$.
2. The susceptibility, the displacement gradients and the departure $\Delta\theta$ of the incident beam from the Bragg angle are small compared with unity. No bound is placed on $\mathbf h\cdot\mathbf u$ itself.
3. The wave amplitudes and the displacement gradients vary over a length $\ell\gg\lambda$. The ratio $\lambda/\ell$ and the quantities of premise 2 count as first order, and products of two of them are dropped.
4. Two waves are retained, those of the reciprocal lattice nodes $0$ and $\mathbf h$.
5. The entrance surface is a plane with inward unit normal $\mathbf m$. The direction cosines $\gamma_j=\hat{\mathbf s}_j\cdot\mathbf m$ obey $\gamma_0>0$ and $\gamma_j^2\gg|\chi_0|$, and specular reflection is omitted.
6. The reflection is away from back-reflection: $\cos^2\theta\gg|\chi_0|,\ |\nabla\mathbf u|$ and $\cos\theta\gg|\Delta\theta|$.

## A.2 Wave equation and two-beam form of the field

Eliminating the magnetic field from Maxwell's equations gives $\nabla\times\nabla\times\varepsilon_0\mathbf E=4\pi^2k^2\mathbf D$. To first order, $\varepsilon_0\mathbf E=(1-\chi)\mathbf D$. Without free charge $\nabla\cdot\mathbf D=0$, so that $\nabla\times\nabla\times\mathbf D=-\nabla^2\mathbf D$. Hence

$$\nabla^2\mathbf D+4\pi^2k^2\mathbf D+\nabla\times\nabla\times(\chi\mathbf D)=0.\tag{A3}$$

By premise 1, the term $\mathbf G$ of (A1) acquires the phase factor $e^{2\pi i\mathbf G\cdot\mathbf u}$. We give the diffracted wave the same factor and write

$$\mathbf D=\mathbf D_0e^{-2\pi i\phi_0}+\mathbf D_he^{-2\pi i\phi_h},\qquad \phi_0=\mathbf k_0\cdot\mathbf r,\qquad \phi_h=\mathbf k_h\cdot\mathbf r-\mathbf h\cdot\mathbf u,\tag{A4}$$

with $\mathbf k_h=\mathbf k_0+\mathbf h$. The constant vector $\mathbf k_0$ differs from $k\hat{\mathbf s}_0$ in first order. A small change in it can be absorbed in the amplitudes, so we are free to impose the mean refraction on it. This choice, and the definition of the deviation parameter $\beta_h$, read

$$\mathbf k_0\cdot\mathbf k_0=k^2(1+\chi_0),\qquad \beta_h=\frac{\mathbf k_h\cdot\mathbf k_h-\mathbf k_0\cdot\mathbf k_0}{2k^2}.\tag{A5}$$

In an absorbing crystal $\mathbf k_0$ is complex, and the products in (A5) involve no complex conjugation.

Since $\phi_h-\phi_0=\mathbf h\cdot(\mathbf r-\mathbf u)$, the terms $\pm\mathbf h$ of the deformed susceptibility are $\chi_{\pm h}e^{\mp2\pi i(\phi_h-\phi_0)}$. They convert one phase factor of (A4) into the other. Discarding the terms that belong to other nodes (premise 4), we obtain

$$\chi\mathbf D=(\chi_0\mathbf D_0+\chi_{-h}\mathbf D_h)\,e^{-2\pi i\phi_0}+(\chi_h\mathbf D_0+\chi_0\mathbf D_h)\,e^{-2\pi i\phi_h}.\tag{A6}$$

## A.3 Reduction to first-order equations

**Propagation terms.** For any amplitude $U$ and phase $\phi$ the product rule gives

$$e^{2\pi i\phi}(\nabla^2+4\pi^2k^2)\,Ue^{-2\pi i\phi}=\nabla^2U-2\pi iU\nabla^2\phi-4\pi i\nabla\phi\cdot\nabla U+4\pi^2(k^2-\nabla\phi\cdot\nabla\phi)\,U.\tag{A7}$$

Relative to $k^2U$, the first term on the right is of order $(\lambda/\ell)^2$. The second vanishes for $\phi_0$ and is of order $(\lambda/\ell)|\nabla\mathbf u|$ for $\phi_h$. Both are dropped by premise 3. The third is already of first order, so $\nabla\phi_j$ may be replaced in it by $k\hat{\mathbf s}_j$, which gives $-4\pi ik\,\partial U/\partial s_j$. In the last term we use $\nabla\phi_h=\mathbf k_h-\nabla(\mathbf h\cdot\mathbf u)$ and (A5), and drop the square of the displacement gradient:

$$\begin{aligned}k^2-\nabla\phi_0\cdot\nabla\phi_0&=-k^2\chi_0,\\ k^2-\nabla\phi_h\cdot\nabla\phi_h&=-k^2\chi_0-2k^2\beta_h+2k\,\frac{\partial(\mathbf h\cdot\mathbf u)}{\partial s_h}.\end{aligned}\tag{A8}$$

**Scattering term.** Each bracket $\mathbf V$ in (A6) is of first order. The double curl may therefore act on the phase factor alone, with $\nabla\to-2\pi ik\hat{\mathbf s}_j$. It turns $\mathbf V$ into

$$-4\pi^2k^2\,\hat{\mathbf s}_j\times(\hat{\mathbf s}_j\times\mathbf V)=4\pi^2k^2\left[\mathbf V-\hat{\mathbf s}_j(\hat{\mathbf s}_j\cdot\mathbf V)\right],\tag{A9}$$

which is the part of $\mathbf V$ transverse to the wave $j$, multiplied by $4\pi^2k^2$.

**Polarization.** The condition $\nabla\cdot\mathbf D=0$ makes the longitudinal part of each amplitude a first-order quantity, whose product with $\chi$ is dropped. We thus set $\mathbf D_j=D_j\mathbf e_j$, with unit vectors $\mathbf e_j\perp\hat{\mathbf s}_j$. For σ polarization $\mathbf e_0=\mathbf e_h=\hat{\mathbf y}$. For π polarization $\mathbf e_0=\sin\theta\,\hat{\mathbf x}+\cos\theta\,\hat{\mathbf z}$ and $\mathbf e_h=-\sin\theta\,\hat{\mathbf x}+\cos\theta\,\hat{\mathbf z}$. The σ vectors are orthogonal to the π vectors, so the two polarizations do not mix. Projection of (A9) on $\mathbf e_j$ multiplies the cross terms by

$$C=\mathbf e_0\cdot\mathbf e_h=\begin{cases}1&(\sigma),\\ \cos2\theta&(\pi).\end{cases}$$

**Separation.** The ratio of the two phase factors oscillates with period $d$, while their coefficients vary over $\ell\gg d$. Multiplying (A3) by either $e^{2\pi i\phi_j}$ and averaging over one period shows that each coefficient vanishes separately:

$$-4\pi ik\frac{\partial D_0}{\partial s_0}-4\pi^2k^2\chi_0D_0+4\pi^2k^2(\chi_0D_0+C\chi_{-h}D_h)=0,$$

$$-4\pi ik\frac{\partial D_h}{\partial s_h}-4\pi^2\left[k^2\chi_0+2k^2\beta_h-2k\frac{\partial(\mathbf h\cdot\mathbf u)}{\partial s_h}\right]D_h+4\pi^2k^2(\chi_0D_h+C\chi_hD_0)=0.$$

The terms in $\chi_0$ cancel. Division by $-4\pi ik$ gives the **Takagi–Taupin equations**:

$$\boxed{\begin{aligned}\frac{\partial D_0}{\partial s_0}&=-i\pi kC\chi_{-h}D_h,\\ \frac{\partial D_h}{\partial s_h}&=-i\pi kC\chi_hD_0+2\pi i\left[k\beta_h-\frac{\partial(\mathbf h\cdot\mathbf u)}{\partial s_h}\right]D_h.\end{aligned}}\tag{A10}$$

The deformation enters through the single quantity $\partial(\mathbf h\cdot\mathbf u)/\partial s_h$. A displacement perpendicular to $\mathbf h$ therefore leaves the equations unchanged.

## A.4 The effective misorientation

Let the incident vacuum wave have wave vector $\mathbf K$ in the $xz$ plane, with $|\mathbf K|=k$, at the glancing angle $\theta+\Delta\theta$ to the undeformed lattice planes. We choose $\mathbf k_0$ to have the same tangential component as $\mathbf K$. For a plane-parallel plate illuminated by this wave alone, $D_0$ then equals the incident amplitude on the entrance surface, and $D_h=0$ on the face through which $\hat{\mathbf s}_h$ points into the plate. The first relation of (A5) fixes the normal component:

$$\mathbf k_0=\mathbf K+\frac{k\chi_0}{2\gamma_0}\,\mathbf m.\tag{A11}$$

The numerator of $\beta_h$ is $2\mathbf k_0\cdot\mathbf h+h^2$. With $h=2k\sin\theta$, its vacuum part is

$$2\mathbf K\cdot\mathbf h+h^2=-4k^2\sin\theta\,[\sin(\theta+\Delta\theta)-\sin\theta]=-2k^2\Delta\theta\sin2\theta$$

to first order. By (A2), $\mathbf h\cdot\mathbf m=k(\gamma_h-\gamma_0)$, so that

$$\beta_h=-\Delta\theta\sin2\theta+\frac{\chi_0}{2}\left(\frac{\gamma_h}{\gamma_0}-1\right).\tag{A12}$$

Write the square bracket in (A10) as $k\beta_h'$. Inserting (A12) gives the local deviation parameter

$$\beta_h'=-(\Delta\theta-\delta\theta)\sin2\theta+\frac{\chi_0}{2}\left(\frac{\gamma_h}{\gamma_0}-1\right),\tag{A13}$$

in which the **effective misorientation** is

$$\boxed{\delta\theta(\mathbf r)=-\frac{\lambda}{\sin2\theta}\,\frac{\partial(\mathbf h\cdot\mathbf u)}{\partial s_h}.}\tag{A14}$$

At each point the amplitudes obey the equations of a perfect crystal set at $\Delta\theta-\delta\theta$. A positive $\delta\theta$ thus moves the local reflection condition to a larger angle of incidence. If $\delta\theta$ is uniform, the whole rocking curve is translated by $\delta\theta$ without change of shape.

To interpret (A14), note that the deformed lattice planes are the surfaces on which $\mathbf h\cdot(\mathbf r-\mathbf u)=(z-u_z)/d$ is an integer. The gradient of this function is the local reciprocal vector, of length $(1-\partial u_z/\partial z)/d$ to first order. The relative change of spacing, and the slope of the planes in the plane of incidence, are therefore

$$\frac{\Delta d}{d}=\frac{\partial u_z}{\partial z},\qquad \alpha=\frac{\partial u_z}{\partial x}.$$

From (A2), $\partial(\mathbf h\cdot\mathbf u)/\partial s_h=[\alpha\cos\theta+(\Delta d/d)\sin\theta]/d$. Since $\lambda/(d\sin2\theta)=1/\cos\theta$, (A14) becomes

$$\boxed{\delta\theta=-\frac{\Delta d}{d}\tan\theta-\alpha.}\tag{A15}$$

Bragg's law for the local planes, $2(d+\Delta d)\sin(\theta+\delta\theta+\alpha)=\lambda$, gives the same result on linearization. The tilt $\partial u_z/\partial y$ across the plane of incidence does not appear at this order. Turning the crystal by half a turn about $\mathbf h$ reverses $\alpha$ at a given material point and preserves $\Delta d/d$. The half-sum of the two misorientations therefore gives the dilatation term, and their half-difference gives the tilt.

## A.5 Reflectivity and double-crystal signal

Consider σ polarization and symmetric reflection from a crystal filling $z<0$, so that $\mathbf m=-\hat{\mathbf z}$ and $\gamma_0=-\gamma_h=\sin\theta$. Take $\chi_0=-\chi'-i\chi''$ with $\chi''>0$, and $\chi_h=\chi_{-h}=-|\chi_h|$, which describes absorption spread uniformly over the unit cell.

For uniform $\delta\theta$, (A10) has solutions proportional to $e^{\kappa z}$ with a constant ratio $X=D_h/D_0$. Here $\partial/\partial s_0\to-\kappa\sin\theta$ and $\partial/\partial s_h\to\kappa\sin\theta$. The first equation gives $\kappa=i\pi k\chi_hX/\sin\theta$. The second then gives

$$X^2-2\eta X+1=0,\qquad \eta=\frac{\beta_h'}{\chi_h}=v-ig,\tag{A16}$$

where, by (A13),

$$v=\frac{\Delta\theta-\delta\theta}{w}-\frac{\chi'}{|\chi_h|},\qquad g=\frac{\chi''}{|\chi_h|},\qquad w=\frac{|\chi_h|}{\sin2\theta}.$$

Including the carrier wave (A11), the modulus of the field varies as $e^{\Gamma z}$, with $\Gamma=\pi k|\chi_h|(\operatorname{Im}X+g)/\sin\theta$. The imaginary part of $X+1/X=2\eta$ gives $\operatorname{Im}X=2g|X|^2/(1-|X|^2)$, so that

$$\Gamma=\frac{\pi k\chi''}{\sin\theta}\,\frac{1+|X|^2}{1-|X|^2}.\tag{A17}$$

The two roots of (A16) have product 1, and decay into the crystal selects the one with $|X|<1$. The two beams have equal cross-sections, so the reflectivity is $R=|X|^2$. Adding the squared moduli of $X+1/X=2\eta$ and $X-1/X=\pm2\sqrt{\eta^2-1}$ gives $R+1/R=2L$, whence

$$R(v)=\frac{1}{L+\sqrt{L^2-1}},\qquad L=|\eta|^2+|\eta^2-1|.\tag{A18}$$

In the double-crystal arrangement, an undeformed first crystal with the same reflection receives an incoherent, uniform fan of directions. The sample is turned by an angle $\omega$ from the parallel setting, so that a ray reflected at $\Delta\theta$ meets it at $\Delta\theta+\omega$. We add the premise of local response: each point of the sample surface reflects as a half-space whose uniform $\delta\theta$ is the value at that point. The fraction of the beam from the first crystal that this point reflects is then

$$J(\zeta)=\frac{\int_{-\infty}^{\infty}R(v)\,R(v+\zeta)\,dv}{\int_{-\infty}^{\infty}R(v)\,dv},\qquad \zeta=\frac{\omega-\delta\theta}{w}.\tag{A19}$$

## A.6 Illustration: growth striations in Czochralski silicon

**Model.** A cubic crystal grown along [100] is cut parallel to its growth axis, with a free (001) surface at $z=0$. Let $\xi$ be the coordinate along the growth axis. The striations are modelled as an isotropic stress-free strain $\epsilon_s\cos q\xi$, of period $P=2\pi/q$. The crystal is linearly elastic, with constants $c_{11}$, $c_{12}$, $c_{44}$, and is in plane strain, $\epsilon_{yy}=0$.

Far below the surface $\epsilon_{zz}=0$ and $\sigma_{\xi\xi}=0$. Hooke's law then gives $c_{11}\epsilon_{\xi\xi}=(c_{11}+2c_{12})\epsilon_s\cos q\xi$ and

$$\sigma_{zz}=-p\cos q\xi,\qquad p=\frac{(c_{11}+2c_{12})(c_{11}-c_{12})}{c_{11}}\,\epsilon_s.$$

This bulk displacement lies along $\xi$ and produces no misorientation in the symmetric 004 reflection. The contrast comes from the relaxation field that frees the surface, which must have $\sigma_{zz}=p\cos q\xi$ and $\sigma_{\xi z}=0$ at $z=0$.

**Surface relaxation.** Equilibrium is satisfied by an Airy function $\Phi$, with $\sigma_{\xi\xi}=\partial_z^2\Phi$, $\sigma_{zz}=\partial_\xi^2\Phi$ and $\sigma_{\xi z}=-\partial_\xi\partial_z\Phi$. The strains are

$$\epsilon_{\xi\xi}=S_{11}\sigma_{\xi\xi}+S_{12}\sigma_{zz},\qquad \epsilon_{zz}=S_{12}\sigma_{\xi\xi}+S_{11}\sigma_{zz},\qquad 2\epsilon_{\xi z}=\sigma_{\xi z}/c_{44},$$

with $S_{11}=c_{11}/(c_{11}^2-c_{12}^2)$ and $S_{12}=-c_{12}/(c_{11}^2-c_{12}^2)$. For $\Phi\propto e^{\mu qz}\cos q\xi$, the compatibility condition $\partial_z^2\epsilon_{\xi\xi}+\partial_\xi^2\epsilon_{zz}=2\partial_\xi\partial_z\epsilon_{\xi z}$ becomes

$$\mu^4-2\rho\mu^2+1=0,\qquad \rho=\frac{2S_{12}+1/c_{44}}{2S_{11}}.$$

The two roots with positive real part obey $\mu_1\mu_2=1$ and $\mu_1+\mu_2=\sqrt{2+2\rho}$. For $\rho\ne1$, the combination that meets both surface conditions is

$$\Phi=-\frac{p}{q^2}\,\frac{\mu_1e^{\mu_2qz}-\mu_2e^{\mu_1qz}}{\mu_1-\mu_2}\cos q\xi.$$

At the surface it gives $\sigma_{\xi\xi}=\sigma_{zz}=p\cos q\xi$, and hence $\epsilon_{zz}=(S_{11}+S_{12})\,p\cos q\xi$. The surface displacement is the integral of $\epsilon_{zz}$ over depth. The term in $\sigma_{\xi\xi}$ integrates to zero, because $\partial_z\Phi$ vanishes at both limits, and the other term gives $u_z=S_{11}(\mu_1+\mu_2)(p/q)\cos q\xi$. At the surface, therefore,

$$\frac{\Delta d}{d}=A\epsilon_s\cos q\xi,\qquad \frac{\partial u_z}{\partial\xi}=-B\epsilon_s\sin q\xi,$$

$$A=\frac{(c_{11}+2c_{12})(c_{11}-c_{12})}{c_{11}(c_{11}+c_{12})},\qquad B=\frac{c_{11}+2c_{12}}{c_{11}+c_{12}}\sqrt{2+2\rho}.$$

For a beam travelling towards $\pm\xi$ we have $x=\pm\xi$, and (A15) gives

$$\delta\theta_\pm=-\epsilon_s(A\tan\theta\cos q\xi\mp B\sin q\xi)=-\delta\theta_{\rm m}\cos(q\xi\pm\varphi),\tag{A20}$$

with $\delta\theta_{\rm m}=\epsilon_s\sqrt{A^2\tan^2\theta+B^2}$ and $\tan\varphi=B/(A\tan\theta)$.

**Numbers.** The compiled elastic constants of silicon (Oses 2018) are $c_{11}$ = 165.64 GPa, $c_{12}$ = 63.94 GPa and $c_{44}$ = 79.51 GPa. They give $\rho$ = 0.500, $A$ = 0.785 and $B$ = 2.21. The wavelength is 0.15 nm. The remaining parameters are assumed, so the results below are those of the model:

| Assumed parameter | Value |
|---|---|
| Lattice parameter, $4d$ | 0.54 nm |
| $\chi'$ | 1.5 × 10⁻⁵ |
| $\chi''$ | 3 × 10⁻⁷ |
| $\lvert\chi_h\rvert$ | 8 × 10⁻⁶ |
| Striation amplitude $\epsilon_s$ | 10⁻⁶ |
| Striation period $P$ | 1 mm |

The Bragg angle is 33.7°. Refraction moves the centre of the reflection, $v=0$, by $\chi'/\sin2\theta$ = 1.62 × 10⁻⁵ rad, and the angular scale of the reflection is $w$ = 8.66 × 10⁻⁶ rad. At the centre, (A17) gives an amplitude decay depth $1/\Gamma$ = 3.31 µm, to be compared with the length $1/q$ = 159 µm over which the deformation varies.

The dilatation term in (A20) has the amplitude 5.24 × 10⁻⁷ rad and the tilt term the larger amplitude 2.21 × 10⁻⁶ rad. Together they give $\delta\theta_{\rm m}$ = 2.28 × 10⁻⁶ rad, which is 0.263 times $w$. The extrema of $\delta\theta$ lie $\varphi/q$ = 213 µm from those of the stress-free strain, on opposite sides for the two beam directions.

With the sample set on the flank of the rocking curve at $\omega=w$, (A19) gives $J_+$ = 0.563 along the lines where $\delta\theta=+\delta\theta_{\rm m}$ and $J_-$ = 0.405 along those where $\delta\theta=-\delta\theta_{\rm m}$. A modulation of the stress-free lattice parameter with relative amplitude 10⁻⁶ thus appears in the topograph as bands of contrast $(J_+-J_-)/(J_++J_-)$ = 16 %.